# Conditional supersymmetry and avoided crossings of a rotor in combined fields: verification in Python

```python
"""
Rigid rotor H = J^2 - eta*cos(theta) - zeta*cos(theta)^2, energies in units of B.
beta = sqrt(zeta) > 0, k = eta/(2*beta), m = |M|, x = cos(theta).
Result under test: for integer k > m the lowest k-m states of given m are
sin(theta)^m * exp(beta*x) * polynomial, and all other levels coincide with
those of the rotor in which k and m are interchanged.  Levels of equal m have
avoided crossings at integer k, with exponentially small gaps at large beta.
"""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import iv


def cosine_matrices(m, size):
    """Matrices of x and x^2 in normalized spherical harmonics, l = m, m+1, ..."""
    l = np.arange(m, m + size + 1, dtype=float)
    c = np.sqrt(((l + 1)**2 - m**2) / ((2*l + 1) * (2*l + 3)))
    X = np.diag(c, 1) + np.diag(c, -1)
    return X[:size, :size], (X @ X)[:size, :size]


def rotor_matrix(beta, k, m, size=90):
    X, X2 = cosine_matrices(m, size)
    l = np.arange(m, m + size)
    return np.diag(l * (l + 1.0)) - 2*beta*k*X - beta**2 * X2


def levels(beta, k, m, size=90):
    return np.linalg.eigvalsh(rotor_matrix(beta, k, m, size))


def algebraic_matrix(beta, k, m):
    """Action of H on the polynomial factor, in powers of 1-x."""
    n = k - m
    A = np.zeros((n, n))
    for j in range(n):
        A[j, j] = m*(m+1) - beta**2 + j*(j+2*m+1) + 2*beta*(2*j-n+1)
        if j + 1 < n:
            A[j+1, j] = 2*beta*(n-1-j)
        if j > 0:
            A[j-1, j] = -2*j*(j+m)
    return A


def algebraic_levels(beta, k, m):
    e = np.linalg.eigvals(algebraic_matrix(beta, k, m))
    assert np.max(np.abs(np.imag(e))) < 1e-9
    return np.sort(np.real(e))


# --- Symbolic: reduced operator and the higher-order intertwining relation ---
x, b, ms, ks = sp.symbols('x beta m k')
P = sp.Function('P')(x)


def reduced(u, k, m):
    return (-(1-x**2)*sp.diff(u, x, 2) - 2*b*(1-x**2)*sp.diff(u, x)
            + 2*(m+1)*x*sp.diff(u, x)
            + (m*(m+1) - b**2 - 2*b*(k-m-1)*x)*u)


log_slope = b - ms*x/(1-x**2)     # derivative of log[(1-x^2)^(m/2) exp(beta x)]


def dressed_derivative(u):
    return sp.diff(u, x) + log_slope*u


direct = (-dressed_derivative((1-x**2)*dressed_derivative(P))
          + ms**2/(1-x**2)*P - 2*b*ks*x*P - b**2*x**2*P)
assert sp.simplify(direct - reduced(P, ks, ms)) == 0


def intertwining_defect(n, k):
    left = sp.diff(reduced(P, k, ms), x, n)
    right = reduced(sp.diff(P, x, n), ms, k)
    return sp.expand((left - right).doit())


for n in range(1, 5):
    assert intertwining_defect(n, ms + n) == 0
assert intertwining_defect(2, ms + sp.Rational(5, 2)) != 0

# --- Symbolic: three-term action on Laguerre functions for every real k ---
z = 2*b*(1-x)


def laguerre(v):
    return sp.assoc_laguerre(v, ms, z) if v >= 0 else sp.Integer(0)


for v in range(4):
    q = 2*v + ms + 1 - ks
    diagonal = -b**2 + 2*b*q + (ks**2 + ms**2 - q**2 - 1)/2
    expected = ((v+1)*(v+ms+1-ks)*laguerre(v+1) + diagonal*laguerre(v)
                + (v+ms)*(v-ks)*laguerre(v-1))
    assert sp.expand(reduced(laguerre(v), ks, ms) - expected) == 0
vs, qs = sp.symbols('v q')
product = (vs+1)*(vs+ms+1-ks)*(vs+1+ms)*(vs+1-ks)
even_form = ((qs+1)**2-(ks+ms)**2)*((qs+1)**2-(ks-ms)**2)/16
assert sp.expand(product - even_form.subs(qs, 2*vs+ms+1-ks)) == 0

# --- Ordinary supersymmetry: potentials from a complex-step derivative ---
theta = np.linspace(0.2, 2.9, 40)


def rotor_potential(beta, k, m):
    return ((m*m-0.25)/np.sin(theta)**2 - 0.25 - 2*beta*k*np.cos(theta)
            - beta**2*np.cos(theta)**2)


for beta, m in [(0.7, 0), (2.3, 1), (3.0, 2)]:
    def W(t):
        return beta*np.sin(t) - (m+0.5)*np.cos(t)/np.sin(t)
    slope = np.imag(W(theta + 1e-30j))/1e-30
    ground = m*(m+1) - beta**2
    assert np.allclose(W(theta)**2-slope, rotor_potential(beta, m+1, m)-ground,
                       rtol=1e-10, atol=1e-9)
    assert np.allclose(W(theta)**2+slope, rotor_potential(beta, m, m+1)-ground,
                       rtol=1e-10, atol=1e-9)

# --- Complete spectra: algebraic part plus interchanged rotor ---
largest_error = 0.0
for beta in (0.5, 3.0, 6.0):
    for k, m in [(1, 0), (2, 0), (3, 0), (3, 1), (4, 1), (5, 2)]:
        full = levels(beta, k, m)
        n = k - m
        e_alg = algebraic_levels(beta, k, m)
        rest = levels(beta, m, k)[:10]
        error = max(np.max(np.abs(full[:n]-e_alg)),
                    np.max(np.abs(full[n:n+10]-rest)))
        largest_error = max(largest_error, error)
assert largest_error < 1e-8

# --- Explicit energies for one, two and three algebraic states ---
for beta in (0.8, 3.0):
    for m in (0, 1, 2):
        a = m + 1
        assert abs(levels(beta, m+1, m)[0] - (m*a-beta**2)) < 1e-9
        root = math.sqrt(a*a + 4*beta**2)
        pair = np.array([a*a-beta**2-root, a*a-beta**2+root])
        assert np.allclose(levels(beta, m+2, m)[:2], pair, atol=1e-9)
        cubic = np.sort(np.real(np.roots(
            [1, -(6*a+2), 4*a*(2*a+1)-16*beta**2, 32*beta**2*(a+1)])))
        assert np.allclose(levels(beta, m+3, m)[:3], cubic+m*a-beta**2, atol=1e-8)

# --- Worked example: model molecule in collinear static and light fields ---
B, dipole, anisotropy = 1e-6, 1.0, 20.0        # hartree, a.u., a.u.
beta0, k0 = 3.0, 3
eta0, zeta0 = 2*beta0*k0, beta0**2
F = eta0*B/dipole
static_part = anisotropy*F**2/(2*B)
light = math.sqrt(4*B*(zeta0-static_part)/anisotropy)
field_unit = physical_constants['atomic unit of electric field'][0]
X, X2 = cosine_matrices(0, 90)
l = np.arange(90)
H_hartree = (B*np.diag(l*(l+1.0)) - dipole*F*X
             - (anisotropy*F**2/2 + anisotropy*light**2/4)*X2)
closed = [algebraic_levels(beta0, k0, m) for m in range(3)]
assert np.allclose(np.linalg.eigvalsh(H_hartree)[:3]/B, closed[0], atol=1e-8)


def static_index(field):
    eta = dipole*field/B
    zeta = anisotropy*field**2/(2*B)
    return eta/(2*math.sqrt(zeta))


k_static = static_index(F)
assert abs(static_index(7*F)/k_static - 1) < 1e-12
assert abs(k_static/(dipole/math.sqrt(2*B*anisotropy)) - 1) < 1e-12

print(f"B = {B:.1e} hartree; dipole = {dipole:.1f} a.u.")
print(f"polarizability anisotropy = {anisotropy:.1f} a.u.")
print(f"beta = {beta0:.1f}; k = {k0}; eta = {eta0:.1f}; zeta = {zeta0:.1f}")
print(f"static field = {F:.4e} a.u. = {F*field_unit:.4e} V/m")
print(f"static field's own part of zeta = {static_part:.5f}")
print(f"light amplitude = {light:.4e} a.u. = {light*field_unit:.4e} V/m")
print(f"k in a static field alone = {k_static:.2f}")
for m in range(3):
    numeric = levels(beta0, k0, m)[:k0-m]
    print(f"m={m} closed E/B:", " ".join(f"{e:.6f}" for e in closed[m]))
    print(f"m={m} diagonalized:", " ".join(f"{e:.6f}" for e in numeric))
print(f"lowest m=0 energy = {B*closed[0][0]:.6e} hartree")
print("next m=0 levels E/B:",
      " ".join(f"{e:.6f}" for e in levels(beta0, 3, 0)[3:7]))
print("aligned m=3 rotor, eta=0, E/B:",
      " ".join(f"{e:.6f}" for e in levels(beta0, 0, 3)[:4]))
print(f"largest error in spectral tests = {largest_error:.1e} B")

# --- Closed wave functions against diagonalized vectors, m = 0 ---
nodes, weights = np.polynomial.legendre.leggauss(160)
_, vectors = np.linalg.eigh(rotor_matrix(beta0, k0, 0))
energy, polynomials = np.linalg.eig(algebraic_matrix(beta0, k0, 0))
order = np.argsort(np.real(energy))
smallest_overlap = 1.0
for i, column in enumerate(order):
    coeff = np.real(polynomials[:, column])
    psi = np.exp(beta0*(nodes-1))*np.polynomial.polynomial.polyval(1-nodes, coeff)
    psi /= math.sqrt(np.sum(weights*psi**2))
    numeric = np.polynomial.legendre.legval(
        nodes, vectors[:, i]*np.sqrt((2*l+1)/2))
    smallest_overlap = min(smallest_overlap, np.sum(weights*psi*numeric)**2)
    print(f"m=0 state {i}: P in powers of 1-x:",
          " ".join(f"{c:.5f}" for c in coeff/coeff[0]))
assert abs(smallest_overlap-1) < 1e-9
print(f"smallest squared overlap = {smallest_overlap:.10f}")

_, vec = np.linalg.eigh(rotor_matrix(beta0, 3, 2))
orientation = vec[:, 0] @ cosine_matrices(2, 90)[0] @ vec[:, 0]
orientation_formula = iv(3.5, 2*beta0)/iv(2.5, 2*beta0)
assert abs(orientation-orientation_formula) < 1e-10
print(f"<cos theta>, m=2 ground state = {orientation_formula:.6f}")


# --- Deep-well series for noninteger k, both wells ---
def well_series(beta, k, m, q):
    return (-beta**2 + 2*beta*q + (k*k+m*m-q*q-1)/2
            - q*(q*q+1-k*k-m*m)/(8*beta))


series_errors = []
for beta in (20.0, 40.0):
    k, m = 0.4, 1
    q_values = np.sort([2*v+m+1+s*k for v in (0, 1) for s in (-1, 1)])
    predicted = well_series(beta, k, m, q_values)
    series_errors.append(np.max(np.abs(levels(beta, k, m)[:4]-predicted)))
assert series_errors[1] < 0.35*series_errors[0] and series_errors[0] < 0.5
print("well-series errors, beta=20 and 40:",
      " ".join(f"{e:.5f}" for e in series_errors), "B")

# --- Avoided crossings for equal m ---
scan_beta = 10.0
print(f"level scans use beta = {scan_beta:.1f}")
for k, m in [(1, 0), (2, 0), (1, 1), (2, 1)]:
    def gap(index):
        e = levels(scan_beta, index, m, 60)
        return e[k+1] - e[k]
    found = minimize_scalar(gap, bounds=(k-0.1, k+0.1), method='bounded',
                            options={'xatol': 1e-10})
    assert abs(found.x-k) < 1e-3 and found.fun > 1e-7
    assert gap(k+0.2) > 10*found.fun
    print(f"m={m}: closest at k={found.x:.7f}, gap={found.fun:.4e} B,"
          f" at k+0.2: {gap(k+0.2):.3f} B")


# --- Genuine crossing for different m, displaced from integer k ---
def true_difference(k):
    return levels(scan_beta, k, 0)[4] - levels(scan_beta, k, 2)[1]


def series_difference(k):
    return (well_series(scan_beta, k, 0, 5-k)
            - well_series(scan_beta, k, 2, 3+k))


k_cross = brentq(true_difference, 0.8, 0.99)
k_series = brentq(series_difference, 0.8, 0.99)
assert abs(k_cross-1) > 0.03 and abs(k_cross-k_series) < 0.02
print(f"m=0 and m=2 cross at k = {k_cross:.5f}; series: {k_series:.5f}")

# --- Exponentially small gap, high precision ---
mp.mp.dps = 50


def precise_gap(beta, k, m, size):
    c = [mp.sqrt(mp.mpf((j+1)**2-m*m)/((2*j+1)*(2*j+3)))
         for j in range(m, m+size+1)]
    H = mp.matrix(size, size)
    for i in range(size):
        j = m+i
        H[i, i] = j*(j+1)-beta**2*(c[i]**2+(c[i-1]**2 if i else 0))
        if i+1 < size:
            H[i, i+1] = H[i+1, i] = -2*beta*k*c[i]
        if i+2 < size:
            H[i, i+2] = H[i+2, i] = -beta**2*c[i]*c[i+1]
    values = sorted(mp.eigsy(H, eigvals_only=True))
    return values[k+1]-values[k]


for m in (0, 1):
    v_right, v_left = 1, 0
    ratios = []
    for beta, size in [(10, 34), (20, 46), (40, 64)]:
        denominator = mp.sqrt(mp.factorial(v_right)*mp.factorial(v_left)
                              * mp.factorial(v_right+m)*mp.factorial(v_left+m))
        law = (2*mp.mpf(4*beta)**(v_right+v_left+m+2)
               * mp.exp(-2*beta)/denominator)
        computed = precise_gap(beta, 1, m, size)
        ratios.append(float(computed/law))
        if beta == 40:
            print(f"m={m}, k=1, beta=40 gap = {float(computed):.4e} B")
    limit = (ratios[0]-6*ratios[1]+8*ratios[2])/3
    assert abs(ratios[2]-1) < abs(ratios[1]-1) < abs(ratios[0]-1)
    assert abs(limit-1) < 0.02
    print(f"m={m} gap/law, beta=10,20,40:",
          " ".join(f"{r:.5f}" for r in ratios), f"limit {limit:.5f}")

print("every check passed")
```

Output:

```
B = 1.0e-06 hartree; dipole = 1.0 a.u.
polarizability anisotropy = 20.0 a.u.
beta = 3.0; k = 3; eta = 18.0; zeta = 9.0
static field = 1.8000e-05 a.u. = 9.2560e+06 V/m
static field's own part of zeta = 0.00324
light amplitude = 1.3414e-03 a.u. = 6.8978e+08 V/m
k in a static field alone = 158.11
m=0 closed E/B: -19.283314 -5.107802 5.391117
m=0 diagonalized: -19.283314 -5.107802 5.391117
m=1 closed E/B: -11.324555 1.324555
m=1 diagonalized: -11.324555 1.324555
m=2 closed E/B: -3.000000
m=2 diagonalized: -3.000000
lowest m=0 energy = -1.928331e-05 hartree
next m=0 levels E/B: 10.908299 17.427508 26.814291 38.451458
aligned m=3 rotor, eta=0, E/B: 10.908299 17.427508 26.814291 38.451458
largest error in spectral tests = 1.1e-12 B
m=0 state 0: P in powers of 1-x: 1.00000 -0.85834 0.18209
m=0 state 1: P in powers of 1-x: 1.00000 -7.94610 3.37945
m=0 state 2: P in powers of 1-x: 1.00000 -13.19556 21.93846
smallest squared overlap = 1.0000000000
<cos theta>, m=2 ground state = 0.595274
well-series errors, beta=20 and 40: 0.09449 0.02092 B
level scans use beta = 10.0
m=0: closest at k=1.0000000, gap=1.9890e-04 B, at k+0.2: 7.128 B
m=0: closest at k=2.0000000, gap=3.0960e-03 B, at k+0.2: 6.644 B
m=1: closest at k=1.0000000, gap=4.2247e-03 B, at k+0.2: 6.622 B
m=1: closest at k=2.0000012, gap=4.6856e-02 B, at k+0.2: 6.061 B
m=0 and m=2 cross at k = 0.92344; series: 0.92868
m=0, k=1, beta=40 gap = 1.3866e-28 B
m=0 gap/law, beta=10,20,40: 0.75391 0.87614 0.93780 limit 0.99983
m=1, k=1, beta=40 gap = 1.4787e-26 B
m=1 gap/law, beta=10,20,40: 0.56616 0.77323 0.88397 limit 0.99951
every check passed
```
